# Why the surface resistivity of thin metal films depends on temperature: a numerical check

```python
"""
Result under test: in a free-electron film with constant specularity p, bulk
scattering that randomizes directions, and a residual d/l below that of the maximum, the excess
resistivity over the bulk, (C/d)*F(kappa), first rises with temperature, has one
maximum, and then falls towards 3(1-p)C/(8d).
Symbols: d thickness, l bulk mean free path, kappa = d/l, C = (bulk resistivity)*l,
u = |cos(angle to film normal)|, lifetime in d/v_F, rates in v_F/d.
Each direction has lifetime 1/(kappa + s), where s is its surface rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_gegenbauer

# Quadrature on 0 < u < 1, logarithmic so that grazing directions are resolved
gx, gw = np.polynomial.legendre.leggauss(16)
w_log = (np.arange(40)[:, None] + 0.5 * (gx + 1)).ravel()
U = np.exp(-w_log)
DU = np.tile(0.5 * gw, 40) * U
WEIGHT = 1.5 * (1 - U**2) * DU


def langevin(y):
    big = np.maximum(y, 0.05)
    return np.where(y < 0.05, y/3 - y**3/45 + 2*y**5/945,
                    1/np.tanh(big) - 1/big)


def langevin_slope(y):
    big = np.clip(y, 0.05, 300.0)
    series = 1/3 - y**2/15 + 2*y**4/189
    return np.where(y < 0.05, series,
                    1/np.maximum(y, 0.05)**2 - 1/np.sinh(big)**2)


def surface_rate(vz, gamma, p):
    return vz / (p/(1-p) + 0.5 + 0.5*langevin(gamma/(2*vz)))


def mean_lifetime(kappa, p):
    return np.sum(WEIGHT / (kappa + surface_rate(U, kappa, p)))


def excess(kappa, p):
    return 1/mean_lifetime(kappa, p) - kappa


def slope_terms(kappa, p):
    s = surface_rate(U, kappa, p)
    life = 1/(kappa + s)
    ds = -0.25*langevin_slope(kappa/(2*U)) * (s/U)**2
    mean = np.sum(WEIGHT*life)
    spread = np.sum(WEIGHT*(life-mean)**2)/mean**2
    screening = np.sum(WEIGHT*life**2*ds)/mean**2
    return spread, screening


def fuchs_ratio(kappa, p):
    """Film/bulk conductivity from the Fuchs-Sondheimer integral."""
    def integrand(u):
        e = np.exp(-kappa/u)
        return (u-u**3)*(1-e)/(1-p*e)
    val = quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return 1 - 1.5*(1-p)/kappa*val


def fuchs_excess(kappa, p):
    return kappa*(1/fuchs_ratio(kappa, p)-1)


def boltzmann_lifetime(u, kappa, p, n=300):
    """Finite-difference solution of both streams across the film."""
    h = 1/n
    m = n+1
    mat = np.zeros((2*m, 2*m))
    rhs = np.ones(2*m)
    i = np.arange(n)
    mat[i, i] = -u/h + kappa/2
    mat[i, i+1] = u/h + kappa/2
    mat[m+i, m+i] = u/h + kappa/2
    mat[m+i, m+i+1] = -u/h + kappa/2
    mat[n, 0], mat[n, m] = 1, -p
    mat[2*m-1, 2*m-1], mat[2*m-1, n] = 1, -p
    rhs[n] = rhs[2*m-1] = 0
    g = np.linalg.solve(mat, rhs)
    trap = np.full(m, h)
    trap[[0, -1]] = h/2
    return 0.5*(trap @ g[:m] + trap @ g[m:])


# Direction-resolved rate and its two limits against the boundary-value problem
for u, k, p in [(0.6, 2.0, 0.0), (0.3, 0.5, 0.2), (0.9, 1.0, 0.7)]:
    numeric = 1/boltzmann_lifetime(u, k, p) - k
    assert abs(numeric/surface_rate(u, k, p)-1) < 1e-3
for p in (0.0, 0.2, 0.7):
    thin = 1/boltzmann_lifetime(0.5, 0.01, p) - 0.01
    thick = 1/boltzmann_lifetime(0.5, 50.0, p, 500) - 50.0
    assert abs(thin/(0.5*2*(1-p)/(1+p))-1) < 0.02
    assert abs(thick/(0.5*(1-p))-1) < 0.02

# Whole film: finite differences, then adaptive quadrature
ux, uw = np.polynomial.legendre.leggauss(20)
ux, uw = (ux+1)/2, uw/2
fd = sum(w*1.5*(1-u*u)*boltzmann_lifetime(u, 0.5, 0.2)
         for u, w in zip(ux, uw))
assert abs(0.5*fd/fuchs_ratio(0.5, 0.2)-1) < 2e-3
for p in (0.0, 0.2, 0.7):
    for k in (0.05, 0.5, 3.0):
        assert abs(excess(k, p)-fuchs_excess(k, p)) < 1e-7
        h = 2e-3*k
        fd_slope = (fuchs_excess(k+h, p)-fuchs_excess(k-h, p))/(2*h)
        assert abs(fd_slope-sum(slope_terms(k, p))) < 2e-5
    a = 3*(1-p)/8
    assert abs(fuchs_excess(20.0, p)-a/(1-a/20)) < 1e-6
    growth = mean_lifetime(1e-6, p)-mean_lifetime(1e-5, p)
    assert abs(growth/(0.75*(1+p)/(1-p)*np.log(10))-1) < 1e-3

# One maximum for every specularity scanned
peak_kappa = {}
for p in (0.0, 0.2, 0.5, 0.8):
    scan = np.array([excess(k, p) for k in np.geomspace(1e-4, 50, 200)])
    signs = np.sign(np.diff(scan))
    assert signs[0] > 0 and signs[-1] < 0
    assert np.count_nonzero(np.diff(signs)) == 1
    peak_kappa[p] = brentq(lambda k: sum(slope_terms(k, p)), 1e-3, 50)

# Gallium-like film; material inputs are rough values
P = 0.2
d = 100e-9
l_res = 1000e-9
mass_density = 5.9e3
molar_mass = 69.7e-3
debye = 320.0
rho_phonon_273 = 15e-8
mass_ratio = 7.0
n_e = 3*mass_density*const.N_A/molar_mass
k_F = (3*np.pi**2*n_e)**(1/3)
C = 3*np.pi**2*const.hbar/(const.e**2*k_F**2)
E_F = (const.hbar*k_F)**2/(2*const.m_e)
MICRO = 1e-8                       # one micro-ohm cm in ohm m
scale = C/d/MICRO


def bloch_integral(order, T):
    return quad(lambda x: x**order/(4*np.sinh(x/2)**2), 0, debye/T,
                epsabs=1e-12, limit=200)[0]


def phonon_resistivity(T):
    ref = (273/debye)**5*bloch_integral(5, 273)
    return rho_phonon_273*(T/debye)**5*bloch_integral(5, T)/ref


assert abs(phonon_resistivity(8)/phonon_resistivity(4)/32-1) < 1e-3


def kappa_parts(T):
    return d/l_res, d*phonon_resistivity(T)/C


def kappa_at(T):
    return sum(kappa_parts(T))


def frozen_excess(T):
    s_cold = surface_rate(U, kappa_at(4), P)
    k = kappa_at(T)
    return 1/np.sum(WEIGHT/(k+s_cold))-k


def grazing_share(T, limit=0.2):
    """Current share of directions with u < limit, on a grid ending at limit."""
    k = kappa_at(T)
    u = limit*U
    part = np.sum(1.5*(1-u*u)*limit*DU/(k+surface_rate(u, k, P)))
    return part/mean_lifetime(k, P)


T_peak = brentq(lambda T: kappa_at(T)-peak_kappa[P], 5, 200)
assert excess(kappa_at(4), P) < excess(kappa_at(T_peak), P)
assert excess(kappa_at(200), P) < excess(kappa_at(T_peak), P)
assert frozen_excess(200) > frozen_excess(T_peak) > frozen_excess(4)
assert grazing_share(4) > grazing_share(T_peak) > grazing_share(200)

# Small-angle phonon scattering: angular diffusion with the same bulk resistivity.
# The surface rates are kept from the single-l model, which is a poor approximation:
# solving the Boltzmann equation across the film with this diffusion gives an excess of
# about 0.147, 0.161 and 0.132 uohm cm at 20, 30 and 50 K, the last below the single-l value.
qx, qw = np.polynomial.legendre.leggauss(400)
qx, qw = (qx+1)/2, qw/2


def angular_excess(T, size, diffusive=True):
    k_res, k_ph = kappa_parts(T)
    k = k_res+k_ph
    deg = 2*np.arange(size)
    basis = np.array([np.sqrt(1-qx**2)*eval_gegenbauer(int(j), 1.5, qx)
                      for j in deg])
    basis /= np.sqrt(2*(basis**2 @ qw))[:, None]
    mat = 2*(basis*(qw*surface_rate(qx, k, P))) @ basis.T
    ell = deg+1
    factor = ell*(ell+1)/2 if diffusive else np.ones(size)
    mat += np.diag(k_res+k_ph*factor)
    first = np.zeros(size)
    first[0] = 1
    return 1/np.linalg.solve(mat, first)[0]-k


assert abs(angular_excess(20, 80, False)-excess(kappa_at(20), P)) < 1e-3


def phonon_angle(T):
    """RMS deflection in radians; one phonon branch, Debye sphere."""
    q_ratio = (2/3)**(1/3)*T/debye
    return q_ratio*np.sqrt(bloch_integral(5, T)/bloch_integral(3, T))


def ellipsoid_excess(m_plane, m_normal, gamma=1e3):
    """Thick-film excess from a Fermi-surface integral, arbitrary common unit.
    One bulk relaxation time is assumed over the whole Fermi surface."""
    a2, c2 = m_plane, m_normal
    area = np.sqrt(a2*(a2*U**2+c2*(1-U**2)))*DU
    vt2, vz = (1-U**2)/m_plane, U/np.sqrt(m_normal)
    weight = area*vt2/np.sqrt(vt2+vz**2)
    film = np.sum(weight/(gamma+surface_rate(vz, gamma, P)))
    return 1/film-gamma/np.sum(weight)


r = mass_ratio
sphere = ellipsoid_excess(1, 1)
heavy = ellipsoid_excess(r**(-1/3), r**(2/3))/sphere
light = ellipsoid_excess(r**(1/3), r**(-2/3))/sphere
assert abs(heavy/r**(-2/3)-1) < 2e-3 and abs(light/r**(2/3)-1) < 2e-3

print(f"thickness {d*1e9:.0f} nm; residual path {l_res*1e9:.0f} nm; p {P}")
print(f"rough inputs: density {mass_density/1e3:.1f} g/cm3, "
      f"molar mass {molar_mass*1e3:.1f} g/mol")
print(f"rough inputs: Debye {debye:.0f} K, phonon resistivity at 273 K "
      f"{rho_phonon_273/MICRO:.0f} uohm cm")
print(f"electron density {n_e*1e-6:.3e} cm^-3; k_F {k_F*1e-9:.2f} nm^-1")
print(f"C = rho*l {C/MICRO*1e9:.2f} uohm cm nm; C/d {scale:.4f} uohm cm")
for p, k in peak_kappa.items():
    print(f"p {p:.1f}: maximum at d/l {k:.3f}, F there {excess(k, p):.4f}, "
          f"thick limit {3*(1-p)/8:.4f}")
print("T/K, l/nm, d/l, bulk, film, excess, frozen excess (uohm cm), "
      "current share u<0.2")
temperatures = (4, 10, 20, 30, 40, 50, 60, 80, 120, 200)
shift = 0.0
for T in temperatures:
    k = kappa_at(T)
    f = excess(k, P)
    shift = max(shift, abs(f-fuchs_excess(k, P))*scale)
    print(f"{T:3d} {d/k*1e9:7.1f} {k:7.3f} {k*scale:8.4f} "
          f"{(k+f)*scale:8.4f} {f*scale:7.4f} "
          f"{frozen_excess(T)*scale:7.4f} {grazing_share(T):6.3f}")
print(f"largest excess shift, other quadrature {shift:.1e} uohm cm")
f4, fp = excess(kappa_at(4), P), excess(peak_kappa[P], P)
print(f"maximum at {T_peak:.1f} K: excess {fp*scale:.4f} uohm cm")
print(f"rise from 4 K to maximum {100*(fp/f4-1):.1f} percent")
print(f"thick-film limit of excess {3*(1-P)/8*scale:.4f} uohm cm")
print(f"bulk current share u<0.2: {1.5*(0.2-0.2**3/3):.3f}")
for k in (0.1, peak_kappa[P], 3.0):
    spread, screen = slope_terms(k, P)
    print(f"slope dF/dkappa at d/l {k:.3f}: spread {spread:+.4f}, "
          f"screening {screen:+.4f}, sum {spread+screen:+.4f}")
for T in (4, 10, 20, 30, 50):
    print(f"{T} K: crude excess, small-angle phonons but single-l surface rates "
          f"{angular_excess(T, 80)*scale:.4f} uohm cm; "
          f"rms phonon angle {phonon_angle(T):.3f} rad")
basis_shift = max(abs(angular_excess(T, 80)-angular_excess(T, 40))
                  for T in (4, 10, 20, 30, 50))*scale
print(f"largest basis shift, 40 to 80 functions {basis_shift:.1e} uohm cm")
print(f"mass ratio {r:.0f}: thick-film excess factor at uniform relaxation time, heavy normal {heavy:.2f}, "
      f"light normal {light:.2f}")
print(f"occupied subbands about {k_F*d/np.pi:.0f}; "
      f"Fermi energy {E_F/const.e:.2f} eV")
print(f"kT/E_F at 200 K {const.k*200/E_F:.1e}")
print("tests ok")
```

It prints:

```
thickness 100 nm; residual path 1000 nm; p 0.2
rough inputs: density 5.9 g/cm3, molar mass 69.7 g/mol
rough inputs: Debye 320 K, phonon resistivity at 273 K 15 uohm cm
electron density 1.529e+23 cm^-3; k_F 16.54 nm^-1
C = rho*l 44.44 uohm cm nm; C/d 0.4444 uohm cm
p 0.0: maximum at d/l 0.790, F there 0.4639, thick limit 0.3750
p 0.2: maximum at d/l 0.877, F there 0.3527, thick limit 0.3000
p 0.5: maximum at d/l 0.992, F there 0.2061, thick limit 0.1875
p 0.8: maximum at d/l 1.094, F there 0.0777, thick limit 0.0750
T/K, l/nm, d/l, bulk, film, excess, frozen excess (uohm cm), current share u<0.2
  4   999.9   0.100   0.0444   0.1704  0.1259  0.1259  0.587
 10   993.7   0.101   0.0447   0.1708  0.1260  0.1261  0.586
 20   831.8   0.120   0.0534   0.1832  0.1298  0.1309  0.568
 30   404.9   0.247   0.1098   0.2539  0.1441  0.1510  0.494
 40   159.1   0.628   0.2793   0.4351  0.1558  0.1756  0.403
 50    74.4   1.345   0.5977   0.7529  0.1552  0.1916  0.351
 60    42.2   2.367   1.0521   1.2018  0.1497  0.2003  0.327
 80    19.9   5.014   2.2282   2.3699  0.1417  0.2078  0.310
120     9.0  11.147   4.9543   5.0913  0.1370  0.2122  0.302
200     4.3  23.306  10.3576  10.4927  0.1351  0.2142  0.299
largest excess shift, other quadrature 4.9e-16 uohm cm
maximum at 44.0 K: excess 0.1567 uohm cm
rise from 4 K to maximum 24.5 percent
thick-film limit of excess 0.1333 uohm cm
bulk current share u<0.2: 0.296
slope dF/dkappa at d/l 0.100: spread +0.6076, screening -0.1288, sum +0.4788
slope dF/dkappa at d/l 0.877: spread +0.0488, screening -0.0488, sum +0.0000
slope dF/dkappa at d/l 3.000: spread +0.0050, screening -0.0136, sum -0.0086
4 K: crude excess, small-angle phonons but single-l surface rates 0.1260 uohm cm; rms phonon angle 0.045 rad
10 K: crude excess, small-angle phonons but single-l surface rates 0.1307 uohm cm; rms phonon angle 0.113 rad
20 K: crude excess, small-angle phonons but single-l surface rates 0.1571 uohm cm; rms phonon angle 0.227 rad
30 K: crude excess, small-angle phonons but single-l surface rates 0.1817 uohm cm; rms phonon angle 0.333 rad
50 K: crude excess, small-angle phonons but single-l surface rates 0.1702 uohm cm; rms phonon angle 0.474 rad
largest basis shift, 40 to 80 functions 2.9e-05 uohm cm
mass ratio 7: thick-film excess factor at uniform relaxation time, heavy normal 0.27, light normal 3.66
occupied subbands about 527; Fermi energy 10.43 eV
kT/E_F at 200 K 1.7e-03
tests ok
```
